# Comment on split-capacitance mobility when traps follow the probe

The manuscript extracts an electron mobility from a transistor with a high-permittivity gate insulator by the split-capacitance method. Its argument has three parts. First, the capacitance is measured between the gate and the joined source and drain, so its integral over gate voltage is the charge of the conducting electrons, and dividing the channel conductance by this charge gives their mobility. Second, if traps disturb the measurement, a probe frequency too high for them removes the disturbance. Third, since the extracted mobility rises with gate voltage, Coulomb scattering must be increasingly screened. I examine each part in turn.

**What the two measurements contain**

Let $Q_f$ be the free electron charge per area and $Q_t$ the charge per area of electrons captured by traps, both as positive magnitudes. Both are counted from the start of the gate sweep, where free charge is negligible. Traps already filled there, and remaining filled, shift the voltage scale but add nothing to $Q_t$. I take the body to be undoped, gate leakage and contact resistance to be small, and trapped electrons to be immobile.

At position $x$ along the channel let the electron Fermi level correspond to a voltage $v(x)$, with $v=0$ at the source and $v=V_{DS}$ at the drain. Drift and diffusion together give

$$I_D=W\mu\,Q_f(V_G-v)\,\frac{dv}{dx}.$$

The argument is $V_G-v$ because the local charge depends on the gate voltage relative to the local Fermi level. The current is the same at every $x$. With $\mu$ taken as uniform along the channel, which is justified at small $V_{DS}$, integrating over the gate length $L$ gives

$$I_D=\frac{W}{L}\,\mu\int_0^{V_{DS}}Q_f(V_G-v)\,dv\;\longrightarrow\;\frac{W}{L}\,\mu\,Q_fV_{DS}$$

for small $V_{DS}$. Here $\mu$ is the free-carrier mobility at the actual trap occupation. Charged traps may scatter electrons and lower $\mu$ itself; that is a real effect, separate from the counting error at issue.

The capacitance measurement counts differently. An electron captured from the channel must be replaced through the source or drain. The meter registers its arrival, whether it stays free or not. If traps follow both the probe and the sweep,

$$C_{gc}=\frac{d(Q_f+Q_t)}{dV_G},\qquad Q_m=\int C_{gc}\,dV_G=Q_f+Q_t .$$

This needs no model of the electrostatics. The effective mobility is therefore

$$\mu_{\rm eff}=\frac{L\,I_D}{W\,V_{DS}\,Q_m}=\mu\,\frac{Q_f}{Q_f+Q_t}=\mu(1-f_t),\qquad f_t=\frac{Q_t}{Q_m}.$$

The first part of the argument thus fails whenever $Q_t$ is not small beside $Q_f$. The correction is $\mu=\mu_{\rm eff}/(1-f_t)$, provided that current and capacitance are measured at the same trap occupation.

The fraction concerns integrated charges. It is not the share of traps in the capacitance at the operating point. Let $s$ be the rise in surface potential since the start of the sweep, and define $C_f=dQ_f/ds$ and $C_t=dQ_t/ds$. The local share is

$$r=\frac{dQ_t}{dQ_m}=\frac{C_t}{C_t+C_f},$$

whereas $f_t$ remembers the whole sweep, including its early part, where traps fill while few free electrons are present.

**What a high frequency removes**

For traps at the interface, with $V_G$ also counted from the start of the sweep, the voltage divides as

$$V_G=s+\frac{Q_f+Q_t}{C_{ox}},$$

where $C_{ox}$ is the insulator capacitance per area. Let trapped charge relax towards its equilibrium value with one time constant $\tau$:

$$\frac{dQ_t}{dt}=\frac{Q_{t,\rm eq}(s)-Q_t}{\tau}.$$

A small variation proportional to $e^{i\omega t}$ obeys $i\omega\tau\,\delta Q_t=C_t\,\delta s-\delta Q_t$, so $\delta Q_t=C_t\,\delta s/(1+i\omega\tau)$. The total charge varies by $A\,\delta s$, with

$$A=C_f+\frac{C_t}{1+i\omega\tau}.$$

The gate voltage varies by $(1+A/C_{ox})\,\delta s$. The meter reports the charge in phase with the voltage, hence

$$C_{gc}(\omega)={\rm Re}\,\frac{AC_{ox}}{A+C_{ox}}=C_{ox}-C_{ox}^2\,{\rm Re}\,\frac{1}{C_{ox}+A}.$$

Write $K=C_{ox}+C_f$. Then

$$\frac{1}{C_{ox}+A}=\frac{1+i\omega\tau}{K+C_t+iK\omega\tau}=\frac1K-\frac{C_t}{K(K+C_t+iK\omega\tau)},$$

as recombining the last two terms over a common denominator confirms. Taking $K+C_t$ out of the last bracket leaves $1+i\omega\tau'$, with $\tau'=\tau K/(K+C_t)$, and the real part of $1/(1+i\omega\tau')$ is $1/(1+\omega^2\tau'^2)$. Since $C_{ox}-C_{ox}^2/K=C_{ox}C_f/K$,

$$C_{gc}(\omega)=\frac{C_{ox}C_f}{K}+\frac{C_{ox}^2C_t}{K(K+C_t)}\,\frac{1}{1+\omega^2\tau'^2}.$$

The integration variable, however, is the slowly swept gate voltage. If the sweep is slow compared with $\tau$, the traps stay in equilibrium with it, and

$$dV_G=\left(1+\frac{C_f+C_t}{C_{ox}}\right)ds=\frac{K+C_t}{C_{ox}}\,ds .$$

Multiplying the last two equations gives

$$C_{gc}\,dV_G=\left[C_f+\frac{C_fC_t}{K}+\frac{C_{ox}C_t}{K}\,\frac{1}{1+\omega^2\tau'^2}\right]ds,$$

and therefore

$$Q_m(\omega)=Q_f+\int C_t\,w\,ds,\qquad w=\frac{C_f+C_{ox}/(1+\omega^2\tau'^2)}{C_{ox}+C_f}.$$

At low frequency $w=1$, and all of $Q_t$ is counted. At high frequency $w$ falls to $C_f/(C_{ox}+C_f)$, not to zero. The remainder has a simple origin. Filling traps by $dQ_t$ stretches the voltage axis by $dQ_t/C_{ox}$. Over this extra interval the meter still reads $C_{ox}C_f/(C_{ox}+C_f)$, which adds the area $dQ_t\,C_f/(C_{ox}+C_f)$. This weight applies to each part of the sweep separately. For traps that fill while $C_f\ll C_{ox}$, a high frequency removes nearly the whole contribution; for traps that fill while $C_f\gg C_{ox}$, it removes almost none.

**A device with a known mobility**

To see the sizes, consider a model in which the true mobility is set to the constant 3000 cm²/Vs. Its parameters are rough values in the regime of an InGaAs quantum-well transistor with an HfO$_2$ insulator at 300 K. The well is 7 nm wide, with relative permittivity 13.9 and an in-subband mass of 0.06 electron masses. The insulator is 6 nm thick with relative permittivity 18, so $C_{ox}=2.656$ µF/cm². The traps have a uniform density $D_t=3\times10^{12}$ eV$^{-1}$cm$^{-2}$ and $\tau=10$ µs.

One parabolic subband has the density of states $D_2=m/(\pi\hbar^2)=2.51\times10^{13}$ eV$^{-1}$cm$^{-2}$, spin included. With $u$ the Fermi level above the subband edge, integrating the Fermi function gives

$$Q_f=qD_2kT\ln\!\left(1+e^{u/kT}\right).$$

The electrons sit at some depth, which costs potential. With no field behind the well, Gauss's law gives a field $Q_f(1-N)/\varepsilon$ at depth $x$, where $N(x)$ is the fraction of electrons between the surface and $x$. To first order the subband rises, relative to the surface band edge, by $q$ times the mean potential drop. That drop is $Q_f\lambda/\varepsilon$, with

$$\lambda=\int_0^d\frac{dN}{dx}\int_0^x(1-N)\,dx'\,dx=\int_0^d(1-N)^2dx,$$

where exchanging the order of integration gives the second form. For a hard-wall well of width $d$, $N=y-\sin(2\pi y)/2\pi$ with $y=x/d$. The square then integrates to

$$\frac{\lambda}{d}=\frac13+\frac{1}{2\pi^2}+\frac{1}{8\pi^2}=\frac13+\frac{5}{8\pi^2},$$

or $\lambda=2.78$ nm. The sweep starts at $u_0=-0.20$ eV, so $s=(u-u_0)/q+Q_f\lambda/\varepsilon$, apart from the negligible initial $Q_f$. A uniform trap density fills in proportion to the shift of the Fermi level at the surface, so $Q_t=C_ts$ with $C_t=q^2D_t=0.481$ µF/cm².

Each value of $u$ now fixes $Q_f$, $s$, $Q_t$ and $V_G$. Interpolating to $V_G=1$ V gives $s=0.587$ V, $Q_f=0.815$ µC/cm² and $Q_t=0.481\times0.587=0.282$ µC/cm². These are $5.1\times10^{12}$ free and $1.8\times10^{12}$ trapped electrons per cm². Hence

$$f_t=\frac{0.282}{0.815+0.282}=0.257,\qquad \mu(1-f_t)=2229\ {\rm cm^2/Vs}.$$

The local share, with $C_f=2.106$ µF/cm², is $r=0.481/(0.481+2.106)=0.186$. Using it in place of $f_t$ would leave part of the error uncorrected.

The frequency dependence can be obtained by imitating the measurement: the trap equation is integrated in time under a 1 mV sinusoid at 161 gate voltages, and the in-phase charge gives $C_{gc}$, which is then integrated over $V_G$. The resulting mobilities, in cm²/Vs and in the limit of small $V_{DS}$, are:

| $V_G$ (V) | $f_t$ | 1 kHz | 20 kHz | 1 MHz |
|---|---|---|---|---|
| 0.4 | 0.427 | 1721 | 2131 | 2675 |
| 0.6 | 0.322 | 2036 | 2351 | 2699 |
| 0.8 | 0.279 | 2163 | 2431 | 2708 |
| 1.0 | 0.257 | 2230 | 2472 | 2712 |

At 1 V and 1 MHz, where $\omega\tau$ is about 63, the weight formula says that 30.7 % of $Q_t$ is still counted. Then $Q_m=0.815+0.307\times0.282=0.902$ µC/cm², and the mobility is $3000\times0.815/0.902$, about 2710 cm²/Vs. This is already the high-frequency limit. The error has fallen from 26 % to 10 % of the true mobility, and in this model no further increase of frequency will reduce it. The model lets the channel charge without delay. In a long transistor, a much higher frequency leaves too little time for electrons to travel in from the source and drain; the measured capacitance then drops for a reason unrelated to traps, and the extracted mobility can even exceed the true one.

Nor can one recover $Q_t$ by subtracting the 1 MHz charge from the 1 kHz charge. The difference is $1.097-0.902=0.195$ µC/cm², against a true $Q_t$ of 0.282 µC/cm², because the stretched voltage axis contributes to both integrals. The two curves can still give $Q_f$ if $C_{ox}$ is known and both limits are truly reached. The high-frequency curve $C_{hf}=C_{ox}C_f/K$ gives $C_f=C_{ox}C_{hf}/(C_{ox}-C_{hf})$. The low-frequency curve $C_{lf}=C_{ox}(C_f+C_t)/(K+C_t)$ gives $ds=(1-C_{lf}/C_{ox})\,dV_G$. Then $Q_f=\int C_f\,ds$. This holds for traps at the interface, and it fails when the trap times are spread so widely that neither probe reaches its limit.

**The rise with gate voltage**

The true mobility in this model is constant, yet the 1 kHz value rises by 30 % between 0.4 and 1.0 V. Differentiating $f_t=Q_t/Q_m$ gives

$$df_t=\frac{dQ_t-f_t\,dQ_m}{Q_m}=(r-f_t)\,\frac{dQ_m}{Q_m}.$$

The trapped fraction falls, and $\mu_{\rm eff}$ rises, whenever newly added charge is less trapped than the charge accumulated so far. Here $r=0.186$ is below $f_t=0.257$ at 1 V. A rising curve therefore does not by itself establish screening. Nor does a flat curve establish accuracy: the 1 MHz values vary by little more than 1 % and are all about 10 % too low.

**Making the sweep fast as well**

Suppose the capacitance sweep is so fast that the traps keep their initial occupation. The meter then integrates to a free charge $Q_f^0$ fixed by $V_G=s+Q_f^0/C_{ox}$. This is correct for that sweep, but a slow current measurement at the same $V_G$ has filled traps. They take up a voltage $Q_t/C_{ox}$, so fewer free electrons are present, $Q_f<Q_f^0$, and the quotient $\mu Q_f/Q_f^0$ is again too small. In the example it is 2602 cm²/Vs at 1 V.

If current and capacitance are both measured before the traps respond, yet slowly enough for the channel to charge, both contain $Q_f^0$, and the quotient is the free-carrier mobility at the initial trap occupation. When trap times are widely spread, the fastest traps may leave no such interval. Another route is to determine $Q_f$ independently under the conditions of the current measurement, for instance from a Hall measurement if the Hall factor is known.

**How far the example carries over**

The trap density and the true mobility are round values for this kind of device, and both vary widely with processing. An insulator of 6 nm suits a long test transistor better than a scaled one, and a possible interfacial layer is omitted here. The start of the sweep matters as well. Beginning 0.1 eV lower adds $C_t\times0.1$ V $=0.048$ µC/cm² to $Q_t$ at the same free charge and raises $f_t$ to $0.330/1.145=0.288$. The low-frequency error and its rise with gate voltage grow with it, while the high-frequency value hardly changes, because $w$ is near zero there. The single trap time is also an idealization. Spreading the same traps evenly in $\log\tau$ from 10 ns to 10 ms, with a sweep slow even for the slowest, changes the mobilities at 1 V to 2343, 2439 and 2587 cm²/Vs at 1 kHz, 20 kHz and 1 MHz. Some traps then miss the slowest probe, while others still follow the fastest. The trap time is also taken as independent of bias. For traps that capture channel electrons it shortens as the electron density rises, so 1 MHz can be far from the high-frequency limit in the conducting part of the sweep, although the limit itself does not depend on $\tau$. A wide spread of times usually points to traps inside the insulator, whereas the electrostatics used here places them at the interface. A trap at distance $x$ into an insulator of thickness $t$ stretches the voltage axis by only the fraction $1-x/t$ of $dQ_t/C_{ox}$, so the high-frequency remainder is somewhat smaller.

The sizes of some other effects, each taken separately, are:

- A density of states growing as $1+2\alpha\varepsilon$, with $\varepsilon$ the energy above the subband edge and $\alpha=1$ eV$^{-1}$, changes $f_t$ from 0.257 to 0.243.
- Solving the Schrödinger and Poisson equations self-consistently, with a 0.5 eV barrier behind the well, gives $\lambda=2.89$ nm at the free density reached at 1 V. Using this value throughout the sweep gives $f_t=0.260$.
- A drain voltage of 10 mV lowers the measured conductance at 1 V by 0.7 % through the integral over $v$.
- For a 20 µm gate, an assumed total contact resistance of 200 Ω µm is 2.4 % of the channel resistance and lowers the apparent mobility by about that much.

The charge added since the start of the sweep changes the insulator field by $(Q_f+Q_t)$ divided by the insulator permittivity. This is 0.7 MV/cm, well below the rough breakdown scale of several MV/cm.

Leakage through defects in the insulator is not estimated. Where it is appreciable, both the drain current and the capacitance need separate correction.

**Recommendation**

The extracted quantity should be called an effective mobility unless the trapped charge is shown to be small. To support a claim about free carriers, the manuscript needs the free charge separated from the trapped charge: by current and capacitance data both taken faster than the traps respond, by an independent free-electron density, or, where $C_{ox}$ is known and both frequency limits are shown to be reached, by combining the low- and high-frequency capacitance curves. The claim of screening should wait until the gate dependence of $f_t$ has been removed.
